Nitrogen polarization at the NV excited-state anticrossing, and its sensitivity to misalignment

**Question.** When an NV centre is pumped with green light in a field of about 51 mT along its axis, the nitrogen nucleus becomes strongly polarized, although the light does not act on the nucleus. Why does this happen, what fixes the steady polarization, and why does a tilt of the field by less than a degree spoil it?

**Answer.**

**The model and its conventions**

Take a nitrogen nucleus of spin 1/2, as in ¹⁵N. The optically excited state is an electron spin triplet, treated as a single orbital level with isotropic hyperfine coupling. With energies as frequencies in MHz,

H = D Sz² + γe B·S + A S·I − γn B·I.

The z axis is the NV axis, and γe is positive, so the level ms = −1 falls as the field grows. ↑ and ↓ denote mI = +1/2 and −1/2. The ground triplet has the same form, with constants Dg and Ag. There are no other nuclei and no spin relaxation apart from the optical cycle.

The example uses round parameters of NV size, chosen as model inputs rather than quoted as measured constants: D = 1420, Dg = 2870, A = −60 and Ag = +3 MHz, γn = −4.3 MHz/T and an electron g factor of 2. The opposite signs of A and Ag will matter.

**The one-way flip**

Write the hyperfine term as

A S·I = A Sz Iz + (A/2)(S₊I₋ + S₋I₊).

The second part is the flip-flop. It conserves ms + mI, so it joins |0,↓⟩ to |−1,↑⟩, and |0,↑⟩ to |+1,↓⟩. Since ⟨−1|S₋|0⟩ = √2 and ⟨↑|I₊|↓⟩ = 1, the first matrix element is

(A/2)·√2 = A/√2,

of size 42.4 MHz. The two energies are

E(0,↓) = γn B/2,
E(−1,↑) = D − γe B − A/2 − γn B/2.

They are equal when

γe B = D − A/2 − γn B.

The bare electron crossing D/γe is at 50.7 mT. The hyperfine shift moves the flip-flop resonance to 51.8 mT.

The nucleus ↓ can therefore turn to ↑ while the electron goes from 0 to −1. The flip-flop can also run backwards, but if the optical cycle first returns the electron to ms = 0, which it does through a spin singlet without acting on the nucleus, the result is |0,↑⟩. This state has no near-resonant partner, because |+1,↓⟩ lies about 2D above it. Population enters |0,↑⟩ easily and leaves it slowly. The light supplies the irreversible electron reset, and the hyperfine coupling passes its effect to the nucleus.

**Flip probability in one excitation**

Let w = 2πA/√2 be the coupling and Δ the detuning, both as angular frequencies. A system starting in |0,↓⟩ is found in |−1,↑⟩ after time t with probability

[4w²/Ω²] sin²(Ωt/2), Ω² = 4w² + Δ².

Suppose for now that all excited levels decay at the same rate Γ. The decay time has the distribution Γ exp(−Γt), and the average of cos Ωt is Γ²/(Γ² + Ω²). Since sin²(Ωt/2) = (1 − cos Ωt)/2, its average is Ω²/[2(Γ² + Ω²)]. Hence

p_up = 2w²/(4w² + Δ² + Γ²).

With Γ = 80 µs⁻¹, the resonant value is 0.489. The oscillation is fast compared with the decay, so the flip probability is close to one half.

The reverse flip |0,↑⟩ → |+1,↓⟩ obeys the same formula with detuning D + γe B − A/2 + γn B, times 2π. Call its probability p₀. At resonance it is 4.3×10⁻⁴. Both formulas were tested against time evolution of all six excited spin levels.

**The aligned steady state**

Assume that every decay resets the electron to ms = 0. If N↑ and N↓ are the nuclear populations, balance over cycles requires

N↓ p_up = N↑ p₀.

With P = (N↑ − N↓)/(N↑ + N↓) = 2⟨Iz⟩ this gives

P = (p_up − p₀)/(p_up + p₀).

At resonance P = 0.998. The full width of p_up at half maximum is 6.1 mT, but the steady polarization is much broader. At 40 mT p_up has fallen to 0.031, while p₀ is still only 5.5×10⁻⁴, so P ≈ 0.965. Without competing nuclear relaxation, a small p_up still gives a high P, given time, as long as it stays well above p₀. At zero field the two detunings are equal, so p_up = p₀ and P vanishes.

Competition restores the resonance. If another process flips the nucleus with probability q per cycle in both directions, the balance becomes N↓(p_up + q) = N↑(p₀ + q), and

P = (p_up − p₀)/(p_up + p₀ + 2q).

When p₀ is negligible, q = p_up/2 is enough to halve P. A large p_up near the anticrossing protects the polarization against such processes.

**What a tilt does in the excited state**

Tilt the field by a small angle θ towards x, so that Bx = B sin θ. The term γe Bx Sx joins |0,↑⟩ to |−1,↑⟩ with matrix element b = γe Bx/√2. At the anticrossing this is nearly resonant, and |−1,↑⟩ is already joined to |0,↓⟩ by a = A/√2. The trap now has an exit:

|0,↑⟩ → |−1,↑⟩ → |0,↓⟩.

Treat these three levels as degenerate. The neglected shifts are below 1 MHz at a tilt of 0.1° and reach several MHz at 1°. One combination is decoupled:

H(|0,↑⟩ − ε|0,↓⟩) = (b − εa)|−1,↑⟩ = 0 for ε = b/a = γe Bx/A.

This is the dark state of the tilted problem. The level |−1,↓⟩ has been left out. It is reached through |0,↓⟩, whose amplitude is already of order ε, so it enters at second order in the tilt.

Since γe B ≈ D at the anticrossing, |ε| ≈ θD/|A|. The tilt is magnified by about 24, because the electron Zeeman energy that sets the crossing is so much larger than the hyperfine coupling. The corresponding angle scale |A|/D is 2.4°.

**What the tilt does in the ground state**

Between excitations the nucleus sits in the ground level ms = 0. There ⟨Sz⟩ = 0, so the hyperfine coupling acts only in second order. The perturbation linking ms = 0 to ms = ±1 is

V = Sx(γe Bx + Ag Ix) + Ag Sy Iy,

and the energy denominators are Dg ± γe Bz. Each level contributes −⟨0|V|m⟩⟨m|V|0⟩/(Dg + mγe Bz). Three kinds of nuclear term could arise:

1. The two Sx terms cross to give −γe Bx Ag Ix [1/(Dg + γe Bz) + 1/(Dg − γe Bz)], because |⟨0|Sx|±1⟩|² = 1/2 and the cross term occurs twice.
2. The products of γe Bx Sx with Ag Sy Iy cancel, since ⟨0|Sx|m⟩⟨m|Sy|0⟩ is imaginary and is added to its conjugate.
3. The terms in Ag² contain I₊I₋ = 1/2 + Iz for m = +1 and I₋I₊ = 1/2 − Iz for m = −1. Their Iz part is −(Ag²/2)[1/(Dg + γe Bz) − 1/(Dg − γe Bz)] Iz.

Combining the fractions and adding the direct nuclear Zeeman term gives ωz Iz + h Ix, with

ωz = −γn Bz + Ag² γe Bz/(Dg² − γe²Bz²),
h = −γn Bx − 2γe Bx Ag Dg/(Dg² − γe²Bz²).

At 1° these are ωz = 0.225 MHz and h = −0.067 MHz. The direct nuclear term in h is only +0.004 MHz, so the electron reverses the transverse field on the nucleus and makes it about 17 times larger. The predicted splitting √(ωz² + h²) = 0.235 MHz agrees with direct diagonalization to within 1%.

The off-diagonal element is h/2 and the diagonal separation is ωz. To first order the nuclear eigenstates are therefore

n₊ = ↑ + η↓, n₋ = ↓ − η↑, η = h/(2ωz).

**The leak as a mismatch of two states**

Let the pumping be slow compared with the nuclear precession, 2π × 0.225 MHz ≈ 1.4 rad/µs. Coherence between n₊ and n₋ then averages out before the next excitation, and only their populations matter.

An excitation starts with the nucleus in n₊. Split this state into the dark state and a remainder:

|0⟩(↑ + η↓) = |0⟩(↑ − ε↓) + (ε + η)|0,↓⟩.

The dark part does not evolve. To leading order, |0,↓⟩ becomes cos(wt)|0,↓⟩ − i sin(wt)|−1,↑⟩. If the electron is in ms = 0 at time t, the amplitude for the nucleus to be in n₋ is the coefficient of ↓ minus η times that of ↑:

[−ε + (ε + η) cos wt] − η = −(ε + η)(1 − cos wt).

The branch with ms = −1 has nucleus ↑ and amplitude of order ε + η. Its overlap with n₋ carries another factor η, so its contribution to the probability is of fourth order. The leak per cycle is therefore F(ε + η)², where F is the average of

(1 − cos wt)² = 3/2 − 2 cos wt + (1/2) cos 2wt.

Using the same exponential average as before,

F = 3/2 − 2Γ²/(Γ² + w²) + Γ²/[2(Γ² + 4w²)].

Here F = 1.35. The downward probability is p_down = p₀ + F(ε + η)². The nuclear axis in the ground state is inclined to z by φ, with tan φ = h/ωz, so the measured component is

P = cos φ (p_up − p_down)/(p_up + p_down).

This is a small-angle law. For fast flip-flops, p_up ≈ 1/2 and F ≈ 3/2. Dropping p₀ and the factor cos φ then gives

P ≈ [1 − 3(ε + η)²]/[1 + 3(ε + η)²].

A mismatch of only 1/3 would halve P in this estimate.

**Numbers at a tenth of a degree**

At θ = 0.1°, ε = −0.0422 and η = −0.0149. Their sum is −0.0571, so

F(ε + η)² ≈ 1.346 × 0.00326 ≈ 0.0044,
p_down ≈ 0.0044 + 0.0004 = 0.0048.

The law then predicts a loss of P, relative to perfect alignment, of 0.0182. The steady state of a master equation with complete electron reset gives 0.0181.

That equation also allows the two tilts to be switched separately. The loss is 0.0097 with only the excited state tilted and 0.0017 with only the ground state tilted. Their sum is well below 0.0181, because it is the amplitudes ε and η that add before squaring. If A is reversed to +60 MHz, with the field reset to its new resonance, ε and η have opposite signs and the loss falls to 0.0041. In all these cases the loss from the master equation differs from the loss given by the law by less than 1% of the latter; the test allows 8%.

**The full optical cycle**

Real pumping does not reset the electron perfectly. The fuller model has 14 states: two triplets and a singlet, each with two nuclear states. Its density matrix obeys

dρ/dt = −2πi[H,ρ] + Σk (Lk ρ Lk† − ½ Lk†Lk ρ − ½ ρ Lk†Lk),

and the steady state follows from dρ/dt = 0 with Tr ρ = 1. The operators Lk describe optical jumps, which conserve the electron spin, and passage through the singlet. None acts on the nucleus. The rates are again round: radiative decay 65 µs⁻¹, crossing to the singlet 10 µs⁻¹ from ms = 0 and 80 µs⁻¹ from ms = ±1, and return from the singlet at 4 µs⁻¹ to ms = 0 and 0.5 µs⁻¹ to each of ms = ±1. The pump rate is 0.1 µs⁻¹.

At perfect alignment P = 0.965, below the ideal 0.998. The polarized state |0,↑⟩ can cross to the singlet and return as |−1,↑⟩, from which the flip-flop leads back to |0,↓⟩. Removing the crossing from ms = 0 raises P to 0.995, which confirms that this route causes most of the deficit. As a function of field the aligned polarization remains broad: it is 0.932 at 40 mT and 0.955 at 60 mT.

The dependence on angle is much steeper. At the resonance field:

- 0.25°: P = 0.86
- 0.5°: P = 0.64
- 1°: P = 0.28
- 2°: P = 0.00

The polarization is halved at 0.69°. The nuclear leak is accompanied here by a loss of electron polarization. The share of the ground triplet in ms = 0 falls from 0.94 when aligned to 0.73 at 1°.

The small-angle law does not cover this whole range. With complete electron reset it gives 0.625 at 0.5°, where the master equation gives 0.662, and at 1° it is already far too low. By 2° the transverse Zeeman energy γe Bx is about 51 MHz, comparable with |A|. The slightly negative P that the full model gives at 3°, −0.05, also lies outside the range of the law.

**When faster pumping helps**

The leak requires the nucleus to leave the excited-state dark state while it waits in the ground state. If the next excitation comes before it has precessed far, it can stay close to that dark state, whose polarization is

P_dark = (1 − ε²)/(1 + ε²).

At 0.5° this equals 0.915. With complete electron reset, raising the pump rate from 0.05 to 10 µs⁻¹ increases P from 0.66 to 0.90, close to this value. In the full cycle at the same angle, P rises from 0.64 at 0.1 µs⁻¹ to 0.69 at 1 µs⁻¹ and 0.83 at 5 µs⁻¹. The tolerance to misalignment is thus a property of the centre and the illumination together, and the half-angle of 0.69° belongs to slow pumping with these model parameters. The remaining values are in the numerical output below.

Values computed for the example and the checks

```
electron gyromagnetic ratio: 27992.5 MHz/T
D, A excited: 1420, -60 MHz; ground: 2870, 3 MHz
nuclear gyromagnetic ratio: -4.3 MHz/T
bare crossing D/gamma_e: 50.73 mT
flip-flop resonance field: 51.81 mT
flip-flop matrix element |A|/sqrt2: 42.43 MHz
B=40.00 mT: p_up=0.0309, p_down=5.45e-04 per cycle
B=51.81 mT: p_up=0.4890, p_down=4.28e-04 per cycle
B=60.00 mT: p_up=0.0601, p_down=3.67e-04 per cycle
full width of p_up at half maximum: 6.13 mT
ideal reset, aligned, B=40.00 mT: P=0.9645, law 0.9653
ideal reset, aligned, B=51.81 mT: P=0.9982, law 0.9983
ideal reset, aligned, B=60.00 mT: P=0.9873, law 0.9878
ground nucleus at 1 deg: omega_z=0.2249, h=-0.0672 MHz
  splitting: exact 0.2343, formula 0.2347 MHz
leak factor F: 1.3458
at 0.1 deg: epsilon=-0.0422, eta=-0.0149
extra loss of P at 0.1 deg, ideal reset (master equation, law):
  both tilted: 0.01810, 0.01820
  excited only: 0.00970, 0.00973
  ground only: 0.00167, 0.00167
  both, A reversed: 0.00412, 0.00411
  excited only, A doubled: 0.00269, 0.00270
ideal reset, 0.5 deg: P=0.662 (pump 0.05/us), 0.900 (10/us)
  P of the excited-state dark state: 0.915; small-angle law 0.625
full cycle rates (1/us): radiative 65, crossing 10 (ms=0), 80 (ms=+-1)
  singlet to ms=0 4.0, to each ms=+-1 0.5; pump 0.1
full cycle, aligned: P=0.9651; without crossing from ms=0: 0.9953
full cycle, aligned, B=40 mT: P=0.9317
full cycle, aligned, B=45 mT: P=0.9546
full cycle, aligned, B=55 mT: P=0.9636
full cycle, aligned, B=60 mT: P=0.9550
full cycle, 0.10 deg: P=0.9479, ground ms=0 share=0.9356
full cycle, 0.25 deg: P=0.8645, ground ms=0 share=0.9070
full cycle, 0.50 deg: P=0.6443, ground ms=0 share=0.8351
full cycle, 1.00 deg: P=0.2794, ground ms=0 share=0.7276
full cycle, 2.00 deg: P=0.0041, ground ms=0 share=0.6545
full cycle, 3.00 deg: P=-0.0485, ground ms=0 share=0.6273
ground ms=0 share when aligned: 0.9416
angle at which P is half its aligned value: 0.687 deg
angle scale |A|/D: 2.421 deg
full cycle, 0.5 deg in excited state only: P=0.7510
full cycle, 0.5 deg in ground state only: P=0.9285
full cycle, 0.5 deg, A=+60 MHz at 49.66 mT: P=0.8481
full cycle, 0.5 deg, pump 1/us: P=0.6944
full cycle, 0.5 deg, pump 5/us: P=0.8252
```
